\section*{Wire media: plasma wavenumber, spatial dispersion and the TEM image channel}

A square array of parallel metal vias in a dielectric interposer responds to an electric field along the vias like a plasma whose permittivity depends on the wave vector as well as on frequency. The derivation below gives the plasma wavenumber, the permittivity and the waves that the array carries.

\subsection*{1. Premises and conventions}

\begin{itemize}
\item The wires are infinite, perfectly conducting cylinders of radius $r$ along $z$, on a square lattice of pitch $a$, with $r\ll a$.
\item The host is lossless and nonmagnetic, with relative permittivity $\varepsilon_h$. Its wavenumber is $k=\sqrt{\varepsilon_h}\,k_0$, where $k_0=\omega/c$.
\item Each wire carries only an axial current, modelled as a filament on its axis. The circumferential average of $E_z$ at the wire surface is zero.
\item Fields vary as $e^{-i\omega t}$. The wave vector has an axial part $k_z$ and a transverse part $\mathbf k_t$, with $k_t=|\mathbf k_t|$.
\item For the effective permittivity, $k_ta$ and $|k^2-k_z^2|^{1/2}a$ are small compared with $2\pi$.
\end{itemize}

Define
\begin{equation}
\kappa^2=k^2-k_z^2 .
\end{equation}

\subsection*{2. Field of the wire currents}

Maxwell's equations give $\nabla\times\nabla\times\mathbf E-k^2\mathbf E=i\omega\mu_0\mathbf J$. Charge conservation gives $\nabla\cdot\mathbf E=\nabla\cdot\mathbf J/(i\omega\varepsilon_0\varepsilon_h)$. Since $\nabla\times\nabla\times\mathbf E=\nabla(\nabla\cdot\mathbf E)-\nabla^2\mathbf E$ and $k^2=\omega^2\mu_0\varepsilon_0\varepsilon_h$, the $z$ component for an axial current is
\begin{equation}
(\nabla^2+k^2)E_z=-i\omega\mu_0\left(1+\frac{1}{k^2}\frac{\partial^2}{\partial z^2}\right)J_z .
\end{equation}
With the dependence $e^{ik_zz}$, each $z$ derivative becomes $ik_z$, so
\begin{equation}
(\nabla_t^2+\kappa^2)E_z=-i\omega\mu_0\frac{\kappa^2}{k^2}J_z .
\label{eq:field}
\end{equation}
The factor $\kappa^2$ on the right combines the inductive field of the current with the field of the charge that the current deposits along the wire.

Let the wire at lattice point $\mathbf R$ carry the current $I\,e^{i\mathbf k_t\cdot\mathbf R+ik_zz}$. The cell-averaged current density then has amplitude $J=I/a^2$. Expanding in reciprocal lattice vectors $\mathbf G$ solves \eqref{eq:field}:
\begin{equation}
E_z=\frac{i\omega\mu_0\kappa^2}{k^2}\,J\,e^{ik_zz}\sum_{\mathbf G}\frac{e^{i(\mathbf k_t+\mathbf G)\cdot\boldsymbol\rho}}{|\mathbf k_t+\mathbf G|^2-\kappa^2}.
\label{eq:bloch}
\end{equation}
The term $\mathbf G=0$ is the macroscopic field of the currents. The other terms are the local field that varies inside the cell.

\subsection*{3. From the wire condition to the permittivity}

Let external sources add a field with the same $\mathbf k_t$ and $k_z$. The total macroscopic amplitude $E$ is the external amplitude plus the $\mathbf G=0$ term. Averaging $e^{i\mathbf G\cdot\boldsymbol\rho}$ over the circle $\rho=r$ gives the Bessel function $J_0(Gr)$. In the limit of small $k_ta$ and $|\kappa|a$, the condition of zero average $E_z$ on the wire becomes
\begin{equation}
E=-\frac{i\omega\mu_0\kappa^2}{k^2}\,S\,J,\qquad
S=\sum_{\mathbf G\neq0}\frac{J_0(Gr)}{G^2}.
\label{eq:wire}
\end{equation}

The polarization due to the wires follows from $J=-i\omega P$, so $P=iJ/\omega$. Therefore, for $\kappa\neq0$,
\begin{equation}
\frac{P}{\varepsilon_0\varepsilon_hE}
=-\frac{k^2}{\omega^2\mu_0\varepsilon_0\varepsilon_h\,\kappa^2S}
=-\frac{1}{\kappa^2S}.
\end{equation}
Writing $k_p^2=1/S$ gives
\begin{equation}
\boxed{\;\varepsilon_{zz}=\varepsilon_h\left(1-\frac{k_p^2}{k^2-k_z^2}\right)\;}
\label{eq:eps}
\end{equation}
The transverse permittivity remains $\varepsilon_h$, because the wires carry only axial current. For a vacuum host, $\varepsilon_h=1$ and $k=k_0$.

\subsection*{4. Evaluating the lattice sum}

Define the function
\begin{equation}
\phi(\boldsymbol\rho)=\frac{1}{a^2}\sum_{\mathbf G\neq0}\frac{e^{i\mathbf G\cdot\boldsymbol\rho}}{G^2},
\end{equation}
so that $S=a^2\langle\phi\rangle_r$, where the brackets denote the average over the circle $\rho=r$. Put $\mathbf G=(2\pi/a)(m,n)$ and take a point on the $x$ axis, $0<x<a$. For $m\neq0$, the sum over $n$ is
\begin{equation}
\sum_{n=-\infty}^{\infty}\frac{1}{m^2+n^2}=\frac{\pi\coth(\pi|m|)}{|m|}.
\end{equation}
For $m=0$, the terms with $n\neq0$ add up to $\pi^2/3$. Hence
\begin{equation}
\phi(x,0)=\frac{1}{2\pi}\left[\frac{\pi}{6}+\sum_{m=1}^{\infty}\frac{\coth(\pi m)}{m}\cos\frac{2\pi mx}{a}\right].
\end{equation}

Split $\coth(\pi m)$ into $1$ and $\coth(\pi m)-1=2/(e^{2\pi m}-1)$. The first part is the real part of the series for $-\ln(1-e^{2\pi ix/a})$, which equals $-\ln[2\sin(\pi x/a)]$. As $x\to0$,
\begin{equation}
\phi(x,0)\to\frac{1}{2\pi}\left[\ln\frac{a}{2\pi x}+C\right],\qquad
C=\frac{\pi}{6}+\sum_{m=1}^{\infty}\frac{2}{m(e^{2\pi m}-1)} .
\end{equation}
The constant is $C=$ 0.5273.

To average over the circle, note that $\nabla_t^2\phi=1/a^2$ away from the wires. Near the origin, $\phi=-(1/2\pi)\ln\rho+h$, with $h$ smooth and $\nabla_t^2h=1/a^2$. The circular average of $h$ is therefore $h(0)+r^2/(4a^2)$, and
\begin{equation}
S=\frac{a^2}{2\pi}\left[\ln\frac{a}{2\pi r}+C+\frac{\pi r^2}{2a^2}\right].
\end{equation}
For thin wires the last term is dropped, which leaves
\begin{equation}
\boxed{\;k_p^2=\frac{2\pi/a^2}{\ln\!\left(\dfrac{a}{2\pi r}\right)+C}\;}
\label{eq:kp}
\end{equation}
The denominator equals $\ln(a/r)$ plus the fixed number $C-\ln2\pi$. As $a/r\to\infty$ the logarithm dominates, and the result to logarithmic accuracy is
\begin{equation}
k_p^2\simeq\frac{2\pi}{a^2\ln(a/r)} .
\label{eq:log}
\end{equation}

\subsection*{5. Waves without external sources}

With no external field, $E$ is the $\mathbf G=0$ term of \eqref{eq:bloch}, so
\begin{equation}
(k_t^2-\kappa^2)E=\frac{i\omega\mu_0\kappa^2}{k^2}J .
\end{equation}
Substituting \eqref{eq:wire} with $S=1/k_p^2$ and collecting terms gives
\begin{equation}
\kappa^2\left(k_p^2+k_t^2-\kappa^2\right)J=0 .
\end{equation}
Waves with $J\neq0$ therefore form two families.

\textbf{Plasma-type wave.} Setting the bracket to zero gives
\begin{equation}
k^2=k_p^2+k_t^2+k_z^2 .
\end{equation}
For $k<k_p$ and real $\mathbf k_t$, $k_z^2$ is negative and the wave is evanescent along the wires. The cutoff at $k_t=k_z=0$ is $\omega_p=ck_p/\sqrt{\varepsilon_h}$.

\textbf{TEM wave.} Setting $\kappa^2=0$ gives
\begin{equation}
\boxed{\;k_z=\pm k\quad\text{for every nonzero }\mathbf k_t\text{ in the first Brillouin zone}\;}
\end{equation}
This result does not need small $k_ta$. At $\kappa=0$ the prefactor in \eqref{eq:bloch} vanishes while every denominator $|\mathbf k_t+\mathbf G|^2$ is nonzero. Thus $E_z=0$ everywhere outside the filaments, and the wire condition is met for any current $J$. The transverse components of the wave equation give the macroscopic field
\begin{equation}
\mathbf E_t=-\frac{i\omega\mu_0k_z}{k^2k_t^2}\,\mathbf k_t\,J .
\end{equation}
Since $\mathbf E_t$ is parallel to $\mathbf k_t$, Faraday's law gives $H_z=0$, so the wave is transverse electromagnetic. At $\mathbf k_t=0$, the wave with $k_z=\pm k$ is an ordinary plane wave with $J=0$.

All TEM components travelling in one direction acquire the same phase factor $e^{ikd}$ over a length $d$. If $kd=\pi$, the factor is $-1$ for both directions of travel. Any superposition of these components is then reproduced at distance $d$ with reversed sign, including detail finer than the host wavelength.

\subsection*{6. Numerical illustration: a via-array endoscope}

Consider a model interposer with assumed pitch $a=$ 100 $\mu$m, assumed via radius $r=$ 5 $\mu$m and assumed host permittivity $\varepsilon_h=$ 4. The operating frequency is 200 GHz.

\begin{enumerate}
\item \textbf{Plasma wavenumber.} The denominator of \eqref{eq:kp} is 1.69, while the dropped term $\pi r^2/(2a^2)$ is 0.0039. The result is $k_p=$ 19.3 mm$^{-1}$, or a cutoff frequency of 461 GHz. The logarithmic form \eqref{eq:log} gives the lower value $k_p=$ 14.5 mm$^{-1}$. At the cutoff, $\kappa=k_p$ and the expansion parameter $(k_pa/2\pi)^2$ is 0.094.

\item \textbf{Spatial dispersion.} The host wavenumber is $k=$ 8.38 mm$^{-1}$. Equation \eqref{eq:eps} gives $\varepsilon_{zz}=$ −17.2 at $k_z=0$ and $\varepsilon_{zz}=$ 11.1 at $k_z=2k$. At one frequency, changing the axial wavenumber reverses the sign of the permittivity.

\item \textbf{Image transfer.} The half-wave length is $d=\pi/k=$ 375 $\mu$m. Take a transverse field pattern of period 400 $\mu$m, shorter than the host wavelength of 749 $\mu$m. Without wires, $k_z=i\sqrt{k_t^2-k^2}$, and its amplitude after the length $d$ falls to 0.69\% of the initial value. As a TEM wave in the lossless via array, the same pattern keeps its full amplitude and changes sign. The operating frequency lies below the cutoff, so the plasma-type wave is evanescent and the TEM wave carries the pattern.
\end{enumerate}